# How ions remove a capacitor-held electrode bias after rf switch-off: a program that tests the result

```python
"""Removal of a negative electrode bias by ions after the bias rf is switched off.

Result under test: a capacitor C holding an electrode at -V0 is discharged by a
constant ion current I in t0 = C*V0/I while plasma electrons are repelled.
With electrons of temperature Te (volts) and a large grounded wall,
  V(t) = -Te*ln(1 + (exp(V0/Te) - 1)*exp(-t/tau)),  tau = C*Te/I,
so that about Te*ln(2) of the bias is left at t0.
V: electrode potential relative to ground; r: electrode area / wall area;
K: electron thermal flux / Bohm ion flux. SI units, temperatures in volts.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

e, m_e, eps0 = const.e, const.m_e, const.epsilon_0
M = 39.948 * const.atomic_mass          # argon ion
C, V0, I = 1e-9, 200.0, 10e-3
Te, area, r_wall = 3.0, 40e-4, 0.1      # rough values, low-pressure argon

t0 = C * V0 / I
tau = C * Te / I
u_bohm = np.sqrt(e * Te / M)
edge_ratio = np.exp(-0.5)               # sheath-edge / bulk density, collisionless estimate
n_edge = I / (e * u_bohm * area)
n_bulk = n_edge / edge_ratio
thermal_speed = np.sqrt(e * Te / (2 * np.pi * m_e))   # flux / density
K = thermal_speed / (edge_ratio * u_bohm)
Vp_float = Te * np.log(K)

# Electron flux over a retarding barrier, directly from the Maxwellian
v_unit = np.sqrt(e * Te / m_e)
for barrier in (0.0, Te, 5 * Te):
    x_min = np.sqrt(2 * barrier / Te)
    flux = v_unit * quad(lambda x: x * np.exp(-x * x / 2) / np.sqrt(2 * np.pi),
                         x_min, x_min + 12, epsabs=1e-14)[0]
    assert np.isclose(flux, thermal_speed * np.exp(-barrier / Te), rtol=1e-7)


def plasma_potential(V, r):
    """Potential at which electrode and wall together draw no net current."""
    def total(Vp):
        wall = 1 - K * np.exp(-Vp / Te)
        electrode = 1 - K * np.exp((V - Vp) / Te)
        return wall + r * electrode
    return brentq(total, 0.0, 4 * Vp_float, xtol=1e-13)


def net_current(V, r):
    Vp = plasma_potential(V, r)
    return I * (1 - K * np.exp((V - Vp) / Te))


def simulate(V_start, r, times):
    sol = solve_ivp(lambda t, y: [net_current(y[0], r) / C],
                    (0, times[-1]), [V_start], t_eval=times,
                    rtol=1e-9, atol=1e-9, max_step=1e-7)
    assert sol.success
    return sol.y[0]


def bias_law(t, V_abs):
    return -Te * np.log1p(np.expm1(V_abs / Te) * np.exp(-t / tau))


# Full circuit against the closed law and against the straight line
times = np.array([0, 5, 10, 15, 18, 19, 20, 21, 22]) * 1e-6
large_wall = 1e-6
V_sim = simulate(-V0, large_wall, times)
assert np.allclose(V_sim, bias_law(times, V0), atol=1e-4)
early = times <= 0.9 * t0 * (1 + 1e-12)
assert np.allclose(V_sim[early], -V0 + I * times[early] / C, atol=0.01)
V_at_t0 = simulate(-V0, large_wall, np.array([0, t0]))[-1]
assert np.isclose(-V_at_t0, Te * np.log(2), atol=1e-4)
assert abs(V_at_t0) / V0 < 0.02
V_late = simulate(-V0, large_wall, np.array([0, t0 + 12 * tau]))[-1]
assert abs(V_late) < 1e-3               # the electrode floats at ground

# Weakly repelled electrons: the straight line must fail
V_small = simulate(-Te, large_wall, np.array([0, tau]))[-1]
assert np.isclose(-V_small, Te * np.log(2 - np.exp(-1)), atol=1e-4)
assert abs(V_small) > 0.4 * Te

# Finite grounded wall
for V in (-V0, -5.0, -1.0):
    b = np.exp(V / Te)
    assert np.isclose(net_current(V, r_wall), I * (1 - b) / (1 + r_wall * b),
                      rtol=1e-8)
V_finite = simulate(-V0, r_wall, np.array([0, t0]))[-1]
Vp_shift = plasma_potential(-V0, r_wall) - Vp_float
assert np.isclose(Vp_shift, -Te * np.log(1 + r_wall), rtol=1e-7)

# High-voltage sheath: thickness, transit time and surface charge
debye = np.sqrt(eps0 * Te / (e * n_edge))


def sheath(U):
    return np.sqrt(2) / 3 * debye * (2 * U / Te) ** 0.75


def ion_speed(phi):
    return np.sqrt(2 * e * phi / M)


def field(phi):
    """Field from Poisson's equation for ions starting at rest."""
    integral = quad(lambda z: 2 * z / ion_speed(z * z), 0, np.sqrt(phi))[0]
    return np.sqrt(2 * I / (area * eps0) * integral)


U_start = V0 + Vp_float
s_start = sheath(U_start)
transit = 3 * s_start / ion_speed(U_start)
s_num = quad(lambda y: 4 * U_start * y**3 / field(U_start * y**4), 0, 1)[0]
transit_num = quad(lambda y: 4 * U_start * y**3 / field(U_start * y**4)
                   / ion_speed(U_start * y**4), 0, 1)[0]
assert np.isclose(s_num, s_start, rtol=1e-6)
assert np.isclose(transit_num, transit, rtol=1e-6)
sheath_charge = eps0 * area * (field(U_start) - field(Vp_float))

# Edge collection of an unguarded disc, and secondary electrons
radius = np.sqrt(area / np.pi)
t_edge = quad(lambda V: C / (I * (1 + sheath(V + Vp_float) / radius) ** 2),
              0, V0)[0]
gamma = 0.1
t_secondary = t0 / (1 + gamma)


def afterglow(depth, cooling_time, t_end=1e-3):
    """All power off. State: density / initial, ion charge / (C*V0).

    Rough model: the edge ratio keeps its collisionless value exp(-1/2), and
    the ion flux follows Te at once. Real ions in flight keep their speed, so
    with cooling faster than their crossing time (about 19 us for 5 cm) the
    removal time comes out far too long. Collisions in argon at 3 eV make the
    edge ratio smaller and the density loss slower; the bias can then be
    removed at half depth too.
    """
    T_floor = 0.1
    loss_rate = edge_ratio * u_bohm / depth

    def rhs(t, y):
        T = T_floor + (Te - T_floor) * np.exp(-t / cooling_time)
        flux = y[0] * np.sqrt(T / Te)
        return [-loss_rate * flux, flux / t0]

    def discharged(t, y):
        return y[1] - 1
    discharged.terminal = True
    sol = solve_ivp(rhs, (0, t_end), [1.0, 0.0], events=discharged,
                    rtol=1e-9, atol=1e-11, max_step=1e-6)
    hit = sol.t_events[0]
    return (hit[0] if len(hit) else None), sol.y[:, -1]


depth = 0.05                            # chamber volume / wall area
tau_n = depth / (edge_ratio * u_bohm)
t_decay, _ = afterglow(depth, np.inf)
assert np.isclose(t_decay, -tau_n * np.log(1 - t0 / tau_n), rtol=1e-6)
cooling = 10e-6
t_cool, _ = afterglow(depth, cooling)
assert t_cool is not None and t_cool > t_decay > t0
t_none, end_state = afterglow(depth / 2, np.inf)
bias_left = V0 * (1 - end_state[1])
assert t_none is None
assert np.isclose(bias_left, V0 * (1 - tau_n / 2 / t0), rtol=1e-6)

us = 1e6
print(f"capacitance: {C*1e9:.1f} nF")
print(f"initial bias: {-V0:.0f} V")
print(f"ion current: {I*1e3:.1f} mA")
print(f"charge to remove C*V0: {C*V0*1e9:.1f} nC")
print(f"number of ions C*V0/e: {C*V0/e:.3e}")
print(f"rate of bias change I/C: {I/C*1e-6:.2f} V/us")
print(f"removal time t0: {t0:.3e} s = {t0*us:.2f} us")
print(f"electron temperature (rough): {Te:.1f} eV")
print(f"electrode area: {area*1e4:.0f} cm2")
print(f"Bohm speed, argon: {u_bohm:.0f} m/s")
print(f"sheath-edge density needed: {n_edge*1e-6:.3e} cm^-3")
print(f"bulk density needed: {n_bulk*1e-6:.3e} cm^-3")
print(f"flux ratio K: {K:.1f}")
print(f"plasma potential above ground: {Vp_float:.2f} V")
print(f"time constant tau = C*Te/I: {tau*us:.3f} us")
print(f"electron/ion current at -200 V: {np.exp(-V0/Te):.2e}")
print(f"electron/ion current at -10 V: {np.exp(-10/Te):.4f}")
for t, V in zip(times, V_sim):
    print(f"bias at {t*us:.0f} us, full circuit: {V:.3f} V")
print(f"Te*ln2: {Te*np.log(2):.3f} V")
print(f"share of bias left at t0: {100*abs(V_at_t0)/V0:.2f} %")
print(f"start at -{Te:.0f} V, bias left at {tau*us:.1f} us: {V_small:.3f} V")
print(f"electrode/wall area ratio: {r_wall:.2f}")
print(f"finite wall, plasma potential shift: {Vp_shift:.3f} V")
print(f"finite wall, bias at t0: {V_finite:.3f} V")
print(f"initial sheath voltage: {U_start:.1f} V")
print(f"initial sheath thickness: {s_start*1e3:.2f} mm")
print(f"ion transit time of sheath: {transit*us:.3f} us")
print(f"change of sheath charge: {sheath_charge*1e9:.2f} nC")
print(f"sheath charge / C*V0: {100*sheath_charge/(C*V0):.2f} %")
print(f"disc radius: {radius*100:.2f} cm")
print(f"removal time with edge collection: {t_edge*us:.2f} us")
print(f"secondary yield (rough): {gamma:.2f}")
print(f"removal time with secondaries: {t_secondary*us:.2f} us")
print(f"voltage across 50 ohm output: {I*50:.2f} V")
print(f"all power off, volume/wall area: {depth*100:.1f} cm")
print(f"all power off, density loss time: {tau_n*us:.2f} us")
print(f"all power off, fixed Te and collisionless edge ratio, removal time: {t_decay*us:.2f} us")
print(f"assumed cooling time to 0.1 eV floor: {cooling*us:.0f} us")
print(f"all power off, cooling Te, removal time if ions slowed at once (far too long): {t_cool*us:.1f} us")
print(f"half depth, density loss time: {tau_n/2*us:.2f} us")
print(f"half depth, fixed Te and collisionless edge ratio, bias left: {-bias_left:.1f} V")
print("all assertions hold")
```

Output:

```
capacitance: 1.0 nF
initial bias: -200 V
ion current: 10.0 mA
charge to remove C*V0: 200.0 nC
number of ions C*V0/e: 1.248e+12
rate of bias change I/C: 10.00 V/us
removal time t0: 2.000e-05 s = 20.00 us
electron temperature (rough): 3.0 eV
electrode area: 40 cm2
Bohm speed, argon: 2692 m/s
sheath-edge density needed: 5.797e+09 cm^-3
bulk density needed: 9.557e+09 cm^-3
flux ratio K: 177.5
plasma potential above ground: 15.54 V
time constant tau = C*Te/I: 0.300 us
electron/ion current at -200 V: 1.11e-29
electron/ion current at -10 V: 0.0357
bias at 0 us, full circuit: -200.000 V
bias at 5 us, full circuit: -150.000 V
bias at 10 us, full circuit: -100.000 V
bias at 15 us, full circuit: -50.000 V
bias at 18 us, full circuit: -20.004 V
bias at 19 us, full circuit: -10.105 V
bias at 20 us, full circuit: -2.079 V
bias at 21 us, full circuit: -0.105 V
bias at 22 us, full circuit: -0.004 V
Te*ln2: 2.079 V
share of bias left at t0: 1.04 %
start at -3 V, bias left at 0.3 us: -1.470 V
electrode/wall area ratio: 0.10
finite wall, plasma potential shift: -0.286 V
finite wall, bias at t0: -2.180 V
initial sheath voltage: 215.5 V
initial sheath thickness: 3.31 mm
ion transit time of sheath: 0.308 us
change of sheath charge: 1.48 nC
sheath charge / C*V0: 0.74 %
disc radius: 3.57 cm
removal time with edge collection: 17.94 us
secondary yield (rough): 0.10
removal time with secondaries: 18.18 us
voltage across 50 ohm output: 0.50 V
all power off, volume/wall area: 5.0 cm
all power off, density loss time: 30.62 us
all power off, fixed Te and collisionless edge ratio, removal time: 32.42 us
assumed cooling time to 0.1 eV floor: 10 us
all power off, cooling Te, removal time if ions slowed at once (far too long): 111.5 us
half depth, density loss time: 15.31 us
half depth, fixed Te and collisionless edge ratio, bias left: -46.9 V
all assertions hold
```
